# Height Variance in a Lattice Model of Cyclic Layer Deposition

## Definitions and conventions

A film is described by \(L\) lattice columns, labelled \(i=1,\dots,L\), on a substrate that is flat at the start. Deposition proceeds in cycles \(n=1,\dots,N\). In each cycle a column either gains one layer or gains nothing:

\[
b_i(n)=\begin{cases}1,&\text{column } i \text{ gains a layer in cycle } n,\\ 0,&\text{otherwise,}\end{cases}
\qquad
h_i(N)=\sum_{n=1}^{N} b_i(n).
\]

Heights are counted in layers and variances in layers squared. The gain probability \(g\) is the same for all columns and all cycles. Angle brackets denote the average over all possible growth histories.

Two kinds of independence must be kept apart:

- **Between cycles:** the draws of one column in different cycles are independent.
- **Between columns:** the draws of different columns are independent.

Two variances must also be kept apart. The ensemble variance \(\mathrm{Var}\,h_i=\langle h_i^2\rangle-\langle h_i\rangle^2\) refers to one column over many repetitions of the growth. The spatial variance of a single film is

\[
W^2=\frac1L\sum_{i=1}^{L}(h_i-\bar h)^2,\qquad \bar h=\frac1L\sum_{i=1}^{L}h_i ,
\]

and it differs from film to film.

The statement to be derived is that, with independence between cycles,

\[
\mathrm{Var}\,h_i(N)=N g(1-g).
\]

Independence between columns is neither needed for this result nor sufficient for it. It enters when \(W^2\) is considered.

The model omits lateral growth, surface diffusion, blocking of neighbouring sites and delayed nucleation. It also describes layer-by-layer etching if \(h_i\) is the number of layers removed and no column runs out of material.

## The variance of one column

Drop the column index. Since \(b\) is 0 or 1, \(b^2=b\), and therefore

\[
\langle b\rangle=g,\qquad \langle b^2\rangle=g,\qquad
\mathrm{Var}\,b=g-g^2=g(1-g).
\]

The mean height is \(\mu=\langle h\rangle=Ng\). The deviation from it is \(h-\mu=\sum_n[b(n)-g]\). Squaring this sum gives \(N\) diagonal terms, and each pair of different cycles appears twice:

\[
\mathrm{Var}\,h=\sum_{n=1}^N \mathrm{Var}\,b(n)
+2\sum_{n<m}\mathrm{Cov}[b(n),b(m)] .
\]

For independent cycles \(\langle b(n)b(m)\rangle=g^2\), so every covariance is \(g^2-g^2=0\). The first sum has \(N\) equal terms, which gives

\[
\boxed{\mathrm{Var}\,h=Ng(1-g)}
\]

The variance vanishes at \(g=0\), where nothing grows, and at \(g=1\), where every column grows in every cycle. At fixed \(N\) it is largest at \(g=1/2\), with the value \(N/4\).

If the gain probability changes with the cycle, as a prescribed sequence \(g_n\) with mean \(\bar g\), the same argument gives \(\sum_n g_n(1-g_n)\). Since \(\sum_n g_n^2=N\bar g^2+\sum_n(g_n-\bar g)^2\),

\[
\mathrm{Var}\,h=N\bar g(1-\bar g)-\sum_{n=1}^N(g_n-\bar g)^2 .
\]

Inserting the average gain probability into the constant-\(g\) formula then overestimates the variance, unless all \(g_n\) are equal.

## The full height distribution

Let \(P_n(h)\) be the probability of height \(h\) after \(n\) cycles. A column reaches height \(h\) in the next cycle by staying there or by rising from \(h-1\):

\[
P_{n+1}(h)=(1-g)P_n(h)+gP_n(h-1),\qquad P_0(h)=\delta_{h,0}.
\]

Define \(G_n(z)=\sum_h P_n(h)z^h\). Multiplying the recursion by \(z^h\) and summing over \(h\) gives \(G_{n+1}=(1-g+gz)G_n\), because the shift from \(h-1\) to \(h\) supplies one factor \(z\). With \(G_0=1\),

\[
G_N(z)=(1-g+gz)^N,\qquad
P_N(h)=\binom Nh g^h(1-g)^{N-h}.
\]

The fourth cumulant will be needed for the scatter between films. Cumulants are the derivatives at \(t=0\) of

\[
K(t)=\ln G_N(e^t)=N\ln(1-g+ge^t).
\]

Set \(p(t)=ge^t/(1-g+ge^t)\). Then \(p(0)=g\), and the quotient rule gives \(p'=p-p^2=p(1-p)\). Hence

\[
\begin{aligned}
K'&=Np, \qquad K''=N(p-p^2),\\
K'''&=N(1-2p)\,p'=N(p-3p^2+2p^3),\\
K''''&=N(1-6p+6p^2)\,p'.
\end{aligned}
\]

At \(t=0\), with \(\sigma^2=\mathrm{Var}\,h\),

\[
\kappa_2=\sigma^2=Ng(1-g),\qquad
\kappa_4=Ng(1-g)\,[1-6g(1-g)].
\]

The fourth central moment follows from the series of \(\exp(\kappa_2t^2/2+\kappa_3t^3/6+\kappa_4t^4/24+\dots)\). Its \(t^4\) coefficient is \(\kappa_4/24+\kappa_2^2/8\). Multiplying by \(4!\) gives

\[
\langle(h-\mu)^4\rangle=\kappa_4+3\sigma^4 .
\]

## The spatial variance of one film

Write \(\delta_i=h_i-\mu\) and \(\bar\delta=\bar h-\mu\). Since \(\sum_i\delta_i=L\bar\delta\),

\[
\sum_i(h_i-\bar h)^2=\sum_i(\delta_i-\bar\delta)^2
=\sum_i\delta_i^2-2L\bar\delta^2+L\bar\delta^2
=\sum_i\delta_i^2-L\bar\delta^2 .
\]

Let every pair of different columns have height correlation \(c\), so that \(\langle\delta_i\delta_j\rangle=c\sigma^2\) for \(i\ne j\). There are \(L\) diagonal terms and \(L(L-1)\) ordered pairs in \(\bar\delta^2\):

\[
\langle\bar\delta^2\rangle=\frac{L\sigma^2+L(L-1)c\sigma^2}{L^2}
=\frac{\sigma^2}{L}[1+(L-1)c].
\]

Therefore

\[
\langle W^2\rangle=\sigma^2-\langle\bar\delta^2\rangle
=\left(1-\frac1L\right)(1-c)\,\sigma^2 .
\]

For independent columns \(c=0\), and

\[
\langle W^2\rangle=\left(1-\frac1L\right)Ng(1-g).
\]

The factor \(1-1/L\) arises because heights are measured from the film's own mean, which follows part of the fluctuation.

A small film shows the difference between the two variances. Suppose that in each cycle, with probability \(c\), all columns share one draw, while otherwise they draw separately. Then \(\langle b_ib_j\rangle=cg+(1-c)g^2\), the covariance is \(cg(1-g)\), and the heights have correlation \(c\). For \(L=3\), \(N=3\), \(g=0.3\), summing over all growth histories with their probabilities gives:

| \(c\) | \(\mathrm{Var}\,h_i\) | \(\langle W^2\rangle\) |
|---|---|---|
| 0 | 0.63 | 0.42 |
| 0.5 | 0.63 | 0.21 |
| 1 | 0.63 | 0 |

The ensemble variance does not depend on \(c\). At \(c=1\) each film is flat, but its thickness varies from one growth to the next.

## The scatter between films

A simulation of finite size needs an error bar. For independent columns, consider the unbiased estimator \(S^2=LW^2/(L-1)\), whose mean is \(\sigma^2\). Separating diagonal and off-diagonal terms,

\[
\sum_i\delta_i^2-\frac1L\Big(\sum_i\delta_i\Big)^2
=\frac{L-1}{L}\sum_i\delta_i^2-\frac1L\sum_{i\ne j}\delta_i\delta_j ,
\]

and division by \(L-1\) gives

\[
S^2=A-B,\qquad
A=\frac1L\sum_i\delta_i^2,\qquad
B=\frac{1}{L(L-1)}\sum_{i\ne j}\delta_i\delta_j .
\]

The mean of \(B\) is zero. The mean of \(AB\) is also zero: in \(\delta_k^2\delta_i\delta_j\) with \(i\ne j\), at least one of \(i,j\) differs from \(k\), and that column contributes a single factor of zero mean. Thus \(\mathrm{Var}\,S^2=\mathrm{Var}\,A+\mathrm{Var}\,B\).

For \(A\), the \(L\) terms are independent:

\[
\mathrm{Var}\,A=\frac{\langle\delta^4\rangle-\sigma^4}{L}
=\frac{\kappa_4+2\sigma^4}{L}.
\]

For \(B\), a product of two ordered pairs survives when both contain the same two columns, in either order. This gives \(2L(L-1)\) terms of size \(\sigma^4\):

\[
\mathrm{Var}\,B=\frac{2L(L-1)\sigma^4}{L^2(L-1)^2}
=\frac{2\sigma^4}{L(L-1)} .
\]

Since \(1/L+1/[L(L-1)]=1/(L-1)\),

\[
\mathrm{Var}\,S^2=\frac{\kappa_4}{L}+\frac{2\sigma^4}{L-1}.
\]

The standard deviation of \(W^2\) is \((1-1/L)\sqrt{\mathrm{Var}\,S^2}\). At fixed \(L\) and \(0<g<1\), \(\kappa_4\) grows as \(N\) but \(\sigma^4\) grows as \(N^2\). For large \(N\) the relative scatter of \(W^2\) therefore tends to \(\sqrt{2/(L-1)}\). The limit is approached from above if \(\kappa_4>0\) and from below if \(\kappa_4<0\). Because it is not zero, further cycles do not remove the relative scatter. More columns reduce it, and averaging over more films reduces the error of the mean.

## Worked example

Take the round model parameters \(g=0.3\), \(N=200\), \(L=1024\) and a layer spacing of 0.25 nm. Then

\[
\mu=200\times0.3=60\ \text{layers}=15\ \text{nm},
\]

\[
\sigma^2=200\times0.3\times0.7=42\ \text{layers}^2,\qquad
\sigma=6.48\ \text{layers}=1.62\ \text{nm}.
\]

The rms deviation is 10.8 % of the mean height. In general this ratio is \(\sigma/\mu=\sqrt{(1-g)/(Ng)}\), so it falls as \(N^{-1/2}\) while the absolute deviation rises as \(N^{1/2}\).

For the scatter, \(\kappa_4=42\,(1-6\times0.21)=-10.92\) layers\(^4\), and

\[
\left(1-\frac1{1024}\right)
\sqrt{\frac{-10.92}{1024}+\frac{2\times42^2}{1023}}
=1.85\ \text{layers}^2 .
\]

In a lattice Monte Carlo simulation, a uniform random number between 0 and 1 is drawn for every column in every cycle, and the column rises if the number is less than \(g\). For 400 separately grown films, the average of \(W^2\) and its scatter between films, in layers squared, were:

| \(N\) | average \(W^2\) | predicted | scatter | predicted |
|---|---|---|---|---|
| 50 | 10.49 | 10.49 | 0.47 | 0.46 |
| 100 | 20.97 | 20.98 | 0.94 | 0.92 |
| 200 | 42.04 | 41.96 | 1.85 | 1.85 |

The standard error of the average at \(N=200\) is the predicted scatter divided by \(\sqrt{400}\), or 0.09. The simulated average lies within one standard error of the prediction. The finite-size correction, from 42 to 41.96, is smaller than this error, so the run does not resolve it; in the three-column film above it is a reduction by one third. The first film alone gave \(W^2=42.3\), well within the scatter expected for a single film.

## Fixed thickness and the Poisson limit

Films can also be compared at equal mean thickness instead of equal cycle number. Eliminating \(N=\mu/g\) gives

\[
\mathrm{Var}\,h=\mu(1-g).
\]

At fixed \(\mu\), a larger gain probability gives a smaller variance. In the opposite limit, \(g\to0\) with \(\mu=Ng\) fixed,

\[
G_N(z)=\left[1+\frac{\mu(z-1)}{N}\right]^N\longrightarrow e^{\mu(z-1)},
\]

which generates the Poisson distribution \(e^{-\mu}\mu^h/h!\), with variance \(\mu\).

The reduction below \(\mu\) comes from the limit of one layer per cycle. If a column could instead gain a Poisson-distributed number of layers with mean \(g\) in each cycle, the variance per cycle would be \(g\). The two-valued draw has \(g-g^2\), so \(N\) cycles remove \(Ng^2=\mu g\).

Iterating the recursion for \(P_n(h)\) numerically at \(\mu=60\) layers gives the following values. The distance \(D\) is half the sum over \(h\) of the absolute difference between \(P_N(h)\) and the Poisson distribution.

| \(g\) | \(N\) | \(\mathrm{Var}\,h\) | \(D\) |
|---|---|---|---|
| 1 | 60 | 0 | 0.949 |
| 0.5 | 120 | 30 | 0.166 |
| 0.3 | 200 | 42 | 0.086 |
| 0.1 | 600 | 54 | 0.025 |
| 0.01 | 6000 | 59.4 | 0.002 |

At \(g=0.3\) the Poisson variance of 60 would be too large by 18 layers squared. The distance \(D=0.086\) means that the probabilities the two distributions give to any set of heights differ by at most 0.086. This limits the absolute difference, not the ratio: a height of at least 80 layers has probability 0.0016 in the model but 0.0078 in the Poisson distribution.

## When cycles remember one another

Suppose that columns remain independent of one another, but each draw depends on the preceding draw of the same column:

\[
P(1|1)=g+\rho(1-g),\qquad P(1|0)=g(1-\rho).
\]

The first draw has gain probability \(g\). The next one then has

\[
g[g+\rho(1-g)]+(1-g)g(1-\rho)=g ,
\]

because the terms in \(\rho\) cancel. Hence every cycle has gain probability \(g\), and the mean height is still \(Ng\). Both conditional probabilities must lie between 0 and 1; for \(g=0.3\) this allows \(-3/7\le\rho\le1\).

The two conditional probabilities combine into

\[
\langle b(n+1)-g\rangle_{b(n)}=\rho\,[b(n)-g],
\]

where the average is taken at given \(b(n)\). Each further cycle thus multiplies the covariance by \(\rho\), and

\[
\mathrm{Cov}[b(n),b(n+k)]=g(1-g)\rho^k .
\]

There are \(N-k\) pairs at separation \(k\). For \(\rho\ne1\), the required sum is found by writing the weight \(N-k\) as a second sum:

\[
\begin{aligned}
\sum_{k=1}^{N-1}(N-k)\rho^k
&=\sum_{m=1}^{N-1}\sum_{k=1}^{m}\rho^k
=\frac{\rho}{1-\rho}\sum_{m=1}^{N-1}(1-\rho^m)\\
&=\frac{\rho}{1-\rho}\left[N-1-\frac{\rho-\rho^N}{1-\rho}\right]
=\frac{N\rho}{1-\rho}-\frac{\rho(1-\rho^N)}{(1-\rho)^2}.
\end{aligned}
\]

Adding twice this sum to the diagonal contribution \(N\) gives

\[
\mathrm{Var}\,h=g(1-g)\left[N\frac{1+\rho}{1-\rho}
-\frac{2\rho(1-\rho^N)}{(1-\rho)^2}\right].
\]

For \(|\rho|<1\) and large \(N\), the variance still grows linearly, but its slope is multiplied by \((1+\rho)/(1-\rho)\). At \(\rho=1\) each column repeats its first result in every cycle. Then \(h=Nb(1)\), and \(\mathrm{Var}\,h=N^2g(1-g)\).

For \(g=0.3\) and \(N=200\), all with mean height 60 layers, the variances are:

| \(\rho\) | \(\mathrm{Var}\,h\) | ratio to \(Ng(1-g)\) |
|---|---|---|
| −0.3 | 22.7 | 0.54 |
| 0 | 42.0 | 1 |
| 0.5 | 125.2 | 2.98 |
| 1 | 8400 | 200 |

Negative \(\rho\) makes a gain more likely after a miss and less likely after a gain, so the deviation made in one cycle is, on average, partly offset by the following draws. Positive \(\rho\) prolongs runs of gains and runs of misses. The mean thickness does not reveal the difference. Within this model, a column variance at known \(N\) gives the product \(g(1-g)\) if the draws of a column are known to be uncorrelated between cycles. This product is the same for \(g\) and \(1-g\); the mean height \(Ng\) decides between them.
